# Does a Born charge above the nominal valence mean extra ionicity?: a program that tests the result

```python
"""
Born charge of a cation in a two-orbital chain.
Result under test:  Z* = Q + n F,   Q = Z_nom - (1 - s)
  s = (2/pi) sqrt(1-m) K(m),  F = (2/pi) [E(m) - (1-m) K(m)] / sqrt(1-m),
  m = 4 t^2 / (D^2 + 4 t^2),  K and E complete elliptic integrals.
Symbols: +D, -D cation and anion orbital energies (eV); t hopping at rest (eV);
  hopping law t(d) = t (d0/d)^n with d0 = a/2; a period (angstrom);
  Z_nom cation core charge = nominal valence; Q static charge from the orbital
  population; u displacement of the cation sublattice. Two electrons per cell.
Also tested: electrons crossing each bond, clamped-ion polarisability, electronic
force constant, and the lattice polarisability Z*^2 / K_tot.
"""
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe

a = 4.0
d0 = a / 2
D = 2.0
t = 1.0
n = 3.5
Z_nom = 2.0
Z_anion_core = 2.0 - Z_nom
volume = 40.0
K_tot = 5.0
coulomb = q_e / epsilon_0 * 1e10      # e^2/epsilon_0 in eV angstrom


def hop(d, t_, n_):
    return t_ * (d0 / d) ** n_


def lower_band(xc, xa, t_, D_, n_, nk):
    """Occupied Bloch vectors; orbital positions are included in the phases."""
    k = 2 * np.pi / a * np.arange(nk) / nk
    right = xa - xc
    left = a - right
    g = (hop(right, t_, n_) * np.exp(1j * k * right)
         + hop(left, t_, n_) * np.exp(-1j * k * left))
    H = np.zeros((nk, 2, 2), complex)
    H[:, 0, 0] = D_
    H[:, 1, 1] = -D_
    H[:, 0, 1] = g
    H[:, 1, 0] = g.conj()
    return np.linalg.eigh(H)[1][:, :, 0]


def wannier_centre(xc, xa, t_, D_, n_, nk):
    v = lower_band(xc, xa, t_, D_, n_, nk)
    following = np.roll(v, -1, axis=0)
    following[-1] = v[0] * np.exp(-2j * np.pi / a * np.array([xc, xa]))
    overlaps = np.sum(v.conj() * following, axis=1)
    return -a / (2 * np.pi) * np.angle(np.prod(overlaps))


def born_numeric(t_, D_, n_, atom="cation", nk=1600, h=2e-4):
    """Born charge from finite differences of the Wilson-loop centre."""
    if atom == "cation":
        plus = wannier_centre(h, d0, t_, D_, n_, nk)
        minus = wannier_centre(-h, d0, t_, D_, n_, nk)
        core = Z_nom
    else:
        plus = wannier_centre(0, d0 + h, t_, D_, n_, nk)
        minus = wannier_centre(0, d0 - h, t_, D_, n_, nk)
        core = Z_anion_core
    shift = (plus - minus + a / 2) % a - a / 2    # centres are defined modulo a
    return core - 2 * shift / (2 * h)


def cation_population(u, t_, D_, n_):
    v = lower_band(u, d0, t_, D_, n_, 1600)
    return 2 * np.mean(np.abs(v[:, 0]) ** 2)


def closed_forms(t_, D_):
    m = 4 * t_**2 / (D_**2 + 4 * t_**2)
    root = np.sqrt(1 - m)
    s = 2 / np.pi * root * ellipk(m)
    F = 2 / np.pi * (ellipe(m) - (1 - m) * ellipk(m)) / root
    return s, F


# ---- Born charge, static charge, control and sum rule ----
s, F = closed_forms(t, D)
Q = Z_nom - (1 - s)
Z_born = Q + n * F
Q_num = Z_nom - cation_population(0.0, t, D, n)
Z_num = born_numeric(t, D, n)
Z_fixed_hop = born_numeric(t, D, 0.0)
Z_anion = born_numeric(t, D, n, atom="anion")
assert abs(Q_num - Q) < 1e-9
assert abs(Z_num - Z_born) < 1e-4
assert abs(Z_fixed_hop - Q_num) < 1e-4
assert abs(Z_anion + Z_num) < 1e-5
assert Z_num > Z_nom > Q_num

theta = 2 * np.pi * np.arange(4000) / 4000
sin2 = np.sin(theta / 2) ** 2
cos2 = np.cos(theta / 2) ** 2
E = np.sqrt(D**2 + 4 * t**2 * cos2)
assert abs(4 * t**2 * D * np.mean(sin2 / E**3) - F) < 1e-10

# ---- Scan of covalency: static charge falls, Born charge rises ----
ratios = [0.1, 0.25, 0.5, 1.0, 2.0]
scan = []
for r in ratios:
    s_r, F_r = closed_forms(r * D, D)
    q_r = Z_nom - cation_population(0.0, r * D, D, n)
    z_r = born_numeric(r * D, D, n)
    assert abs(q_r - (Z_nom - 1 + s_r)) < 1e-8
    assert abs(z_r - (Z_nom - 1 + s_r + n * F_r)) < 1e-3
    scan.append((r, q_r, z_r))
assert all(x[1] > y[1] and x[2] < y[2] for x, y in zip(scan, scan[1:]))

# ---- Threshold exponent and the two limits ----
for r in (0.3, 0.5, 1.0, 2.0):
    assert born_numeric(r * D, D, 0.5) > Z_nom
Z_below = born_numeric(0.1 * D, D, 0.4)
assert Z_below < Z_nom
weak = born_numeric(0.03 * D, D, n) - Z_nom
weak_law = (2 * n - 1) * 0.03**2
assert abs(weak / weak_law - 1) < 0.01
strong = (born_numeric(20 * D, D, n, nk=6000)
          - (Z_nom - cation_population(0.0, 20 * D, D, n)))
strong_law = 4 * n * 20 / np.pi
assert abs(strong / strong_law - 1) < 0.02


# ---- Open chains: real-space dipoles, bond transfer and relaxation ----
def open_chain(N, u, field=0.0):
    """Site populations, dipole and electronic plus core force term dW/du."""
    x = np.empty(2 * N)
    x[0::2] = a * np.arange(N) + u
    x[1::2] = a * np.arange(N) + d0
    bonds = np.diff(x)
    hops = hop(bonds, t, n)
    H = np.diag(np.tile([D, -D], N) + field * x)
    i = np.arange(2 * N - 1)
    H[i, i + 1] = hops
    H[i + 1, i] = hops
    occupied = np.linalg.eigh(H)[1][:, :N]
    population = 2 * np.sum(occupied**2, axis=1)
    bond_order = 2 * np.sum(occupied[:-1] * occupied[1:], axis=1)
    bond_sign = np.where(i % 2 == 0, -1.0, 1.0)     # change of bond length with u
    dhop = -n * hops / bonds * bond_sign
    slope = (2 * np.sum(bond_order * dhop)
             + field * np.sum(population[0::2]) - field * N * Z_nom)
    cores = np.tile([Z_nom, Z_anion_core], N)
    return population, np.sum((cores - population) * x), slope


h = 1e-3
dD = {N: (open_chain(N, h)[1] - open_chain(N, -h)[1]) / (2 * h) for N in (40, 80)}
Z_open = (dD[80] - dD[40]) / 40
assert abs(Z_open - Z_born) < 1e-3

pop_plus, pop_minus = open_chain(80, h)[0], open_chain(80, -h)[0]
crossing = [np.sum(pop_plus[:c] - pop_minus[:c]) / (2 * h) for c in (80, 81)]
transfer = n * F / a
assert max(abs(c - transfer) for c in crossing) < 1e-3

# ---- Finite displacement: population against dipole ----
u_big = 0.05
pop_rest = cation_population(0.0, t, D, n)
pop_moved = cation_population(u_big, t, D, n)
assert abs(pop_moved - cation_population(-u_big, t, D, n)) < 1e-10
dip = {N: open_chain(N, u_big)[1] - open_chain(N, 0.0)[1] for N in (40, 80)}
dipole_change = (dip[80] - dip[40]) / 40
assert abs(pop_moved - pop_rest) < 0.2 * transfer * u_big * 2
assert dipole_change > Z_nom * u_big

# ---- Electronic force constant ----
t1 = -n * t / d0
t2 = n * (n + 1) * t / d0**2
K_el_polar = -8 * np.mean(t1**2 * sin2 / E)
K_el = K_el_polar - 8 * np.mean(t * t2 * cos2 / E)


def band_energy(u):
    r, l = hop(d0 - u, t, n), hop(d0 + u, t, n)
    return -2 * np.mean(np.sqrt(D**2 + r**2 + l**2 + 2 * r * l * np.cos(theta)))


K_el_num = (band_energy(h) - 2 * band_energy(0.0) + band_energy(-h)) / h**2
assert abs(K_el_num / K_el - 1) < 1e-3
K_bare = K_tot - K_el

# ---- Polarisability with clamped and with relaxed ions ----
alpha_el = 0.5 * a**2 * t**2 * D**2 * np.mean(sin2 / E**5)
alpha_ion = Z_born**2 / K_tot
field = 1e-4


def relaxed_dipole(N, f):
    u = brentq(lambda x: open_chain(N, x, f)[2] + N * K_bare * x,
               -0.1, 0.1, xtol=1e-13)
    return open_chain(N, u, f)[1]


clamped, relaxed = {}, {}
for N in (80, 160):
    clamped[N] = (open_chain(N, 0.0, field)[1]
                  - open_chain(N, 0.0, -field)[1]) / (2 * field)
    relaxed[N] = (relaxed_dipole(N, field) - relaxed_dipole(N, -field)) / (2 * field)
alpha_clamped = (clamped[160] - clamped[80]) / 80
alpha_relaxed = (relaxed[160] - relaxed[80]) / 80
assert abs(alpha_clamped / alpha_el - 1) < 1e-3
# the remaining end effects fall as the inverse square of the chain length
assert abs(alpha_relaxed / (alpha_el + alpha_ion) - 1) < 5e-3

eps_el = 1 + coulomb * alpha_el / volume
eps_ion = coulomb * alpha_ion / volume
eps_ion_static = coulomb * Q**2 / (K_tot * volume)
eps_ion_nominal = coulomb * Z_nom**2 / (K_tot * volume)

print(f"Period a = {a:.1f} angstrom, bond length d0 = {d0:.1f} angstrom")
print(f"Half splitting D = {D:.1f} eV, hopping t = {t:.1f} eV, exponent n = {n:.1f}")
print(f"Band gap at rest = {2 * E.min():.3f} eV")
print(f"Elliptic parameter m = {4 * t**2 / (D**2 + 4 * t**2):.4f}")
print(f"Mean polarity s = {s:.4f}, hybridisation function F = {F:.4f}")
print(f"Cation population at rest = {pop_rest:.4f} electrons")
print(f"Nominal charge Z_nom = {Z_nom:.4f} e")
print(f"Static charge Q = {Q:.4f} e")
print(f"Dynamical term n F = {n * F:.4f} e")
print(f"Born charge, formula = {Z_born:.4f} e")
print(f"Born charge, Wilson loop = {Z_num:.4f} e")
print(f"Born charge, open chains = {Z_open:.4f} e")
print(f"Born charge with fixed hopping (n = 0) = {Z_fixed_hop:.4f} e")
print(f"Born charge of the anion = {Z_anion:.4f} e")
print(f"Bond transfer n F / a = {transfer:.4f} electrons/angstrom")
print(f"Bond transfer counted, two bonds = {crossing[0]:.4f}, {crossing[1]:.4f}"
      " electrons/angstrom")
print(f"Finite displacement u = {u_big:.2f} angstrom")
print(f"  change of cation population = {pop_moved - pop_rest:.5f} electrons")
print(f"  electrons crossing a bond, linear law = {transfer * u_big:.5f}")
print(f"  dipole change per cell = {dipole_change:.5f} e angstrom")
print(f"  dipole change / u = {dipole_change / u_big:.4f} e")
print("Scan at n = 3.5: t/D, static charge (e), Born charge (e)")
for r, q_r, z_r in scan:
    print(f"  {r:.2f}  {q_r:.4f}  {z_r:.4f}")
print(f"Born charge at n = 0.4, t/D = 0.1: {Z_below:.5f} e")
print(f"Weak limit t/D = 0.03: Z*-Z_nom = {weak:.6f} e, law {weak_law:.6f} e")
print(f"Small-gap limit t/D = 20: Z*-Q = {strong:.3f} e, law {strong_law:.3f} e")
print(f"Cell volume = {volume:.1f} angstrom^3, e^2/eps0 = {coulomb:.3f} eV angstrom")
print(f"Total force constant K_tot = {K_tot:.3f} eV/angstrom^2")
print(f"Electronic force constant K_el = {K_el:.3f} eV/angstrom^2")
print(f"  part from first-order hopping change = {K_el_polar:.3f} eV/angstrom^2")
print(f"Bare force constant K_bare = {K_bare:.3f} eV/angstrom^2")
print(f"Clamped-ion polarisability = {alpha_el:.4f} e^2 angstrom^2/eV")
print(f"Lattice polarisability = {alpha_ion:.4f} e^2 angstrom^2/eV")
print(f"Sum = {alpha_el + alpha_ion:.4f} e^2 angstrom^2/eV")
print(f"Relaxed open chain in a field = {alpha_relaxed:.4f} e^2 angstrom^2/eV")
print(f"Electronic permittivity = {eps_el:.3f}")
print(f"Ionic contribution with Born charge = {eps_ion:.3f}")
print(f"Static permittivity = {eps_el + eps_ion:.3f}")
print(f"Ionic contribution if Q is inserted (wrong) = {eps_ion_static:.3f}")
print(f"Ionic contribution if Z_nom is inserted (wrong) = {eps_ion_nominal:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Period a = 4.0 angstrom, bond length d0 = 2.0 angstrom
Half splitting D = 2.0 eV, hopping t = 1.0 eV, exponent n = 3.5
Band gap at rest = 4.000 eV
Elliptic parameter m = 0.5000
Mean polarity s = 0.8346, hybridisation function F = 0.3814
Cation population at rest = 0.1654 electrons
Nominal charge Z_nom = 2.0000 e
Static charge Q = 1.8346 e
Dynamical term n F = 1.3348 e
Born charge, formula = 3.1695 e
Born charge, Wilson loop = 3.1695 e
Born charge, open chains = 3.1695 e
Born charge with fixed hopping (n = 0) = 1.8346 e
Born charge of the anion = -3.1695 e
Bond transfer n F / a = 0.3337 electrons/angstrom
Bond transfer counted, two bonds = 0.3337, 0.3337 electrons/angstrom
Finite displacement u = 0.05 angstrom
  change of cation population = 0.00258 electrons
  electrons crossing a bond, linear law = 0.01669
  dipole change per cell = 0.15852 e angstrom
  dipole change / u = 3.1705 e
Scan at n = 3.5: t/D, static charge (e), Born charge (e)
  0.10  1.9902  2.0592
  0.25  1.9450  2.3469
  0.50  1.8346  3.1695
  1.00  1.6426  5.2650
  2.00  1.4370  9.7273
Born charge at n = 0.4, t/D = 0.1: 1.99810 e
Weak limit t/D = 0.03: Z*-Z_nom = 0.005393 e, law 0.005400 e
Small-gap limit t/D = 20: Z*-Q = 88.994 e, law 89.127 e
Cell volume = 40.0 angstrom^3, e^2/eps0 = 180.951 eV angstrom
Total force constant K_tot = 5.000 eV/angstrom^2
Electronic force constant K_el = -11.559 eV/angstrom^2
  part from first-order hopping change = -5.552 eV/angstrom^2
Bare force constant K_bare = 16.559 eV/angstrom^2
Clamped-ion polarisability = 0.3298 e^2 angstrom^2/eV
Lattice polarisability = 2.0091 e^2 angstrom^2/eV
Sum = 2.3389 e^2 angstrom^2/eV
Relaxed open chain in a field = 2.3381 e^2 angstrom^2/eV
Electronic permittivity = 2.492
Ionic contribution with Born charge = 9.089
Static permittivity = 11.581
Ionic contribution if Q is inserted (wrong) = 3.045
Ionic contribution if Z_nom is inserted (wrong) = 3.619
ALL CHECKS PASSED
```
